# Debugging a numerical check: Injection velocity in a nonparabolic two-dimensional channel

```python
# Result under test: at equal forward density n and zero temperature, the Kane
# band E(1 + alpha E) = k^2/(2m) has a 2D injection velocity R(b) times the
# parabolic one, R = 1.5*(sqrt(1+b)/b - asinh(sqrt(b))/b^1.5),
# b = 4 alpha kF^2/(2m), kF = sqrt(4 pi n).
# m: mass, alpha: nonparabolicity, n: density of electrons with kx > 0 (two spins,
# one valley), kF: Fermi wavenumber. All internal quantities are in atomic units.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

pc = const.physical_constants
HARTREE = pc["Hartree energy in eV"][0]
BOHR_M = pc["Bohr radius"][0]
VEL_CM = pc["atomic unit of velocity"][0] * 100
NM = 1e-9 / BOHR_M
KELVIN = const.k / const.e / HARTREE

mass = 0.041
alpha_ev = 1.3
density_cm = 2e12
alpha = alpha_ev * HARTREE
n = density_cm * 1e4 * BOHR_M**2


def energy(k, m, a):
    g = k**2 / (2 * m)
    return 2 * g / (1 + np.sqrt(1 + 4 * a * g))


def speed(k, m, a):
    return k / m / np.sqrt(1 + 2 * a * k**2 / m)


def ratio(b):
    return 1.5 * (np.sqrt(1 + b) / b - np.arcsinh(np.sqrt(b)) / b**1.5)


kf = np.sqrt(4 * np.pi * n)
gamma_f = kf**2 / (2 * mass)
b = 4 * alpha * gamma_f
ef = energy(kf, mass, alpha)
v_par = 4 * kf / (3 * np.pi * mass)
v_kane = v_par * ratio(b)
reduction = 1 - v_kane / v_par


# Independent road: fill the lowest forward states of a large periodic box.
def band_from_matrix(kx, ky):
    gap = 1 / alpha
    coupling = np.sqrt(gap / (2 * mass))
    h = np.zeros(kx.shape + (2, 2), dtype=complex)
    h[..., 0, 1] = coupling * (kx - 1j * ky)
    h[..., 1, 0] = coupling * (kx + 1j * ky)
    h[..., 1, 1] = -gap
    return np.linalg.eigvalsh(h)[..., 1]


def parabola(kx, ky):
    return (kx**2 + ky**2) / (2 * mass)


def box_average(band, states=150000):
    area = 2 * states / n
    dk = 2 * np.pi / np.sqrt(area)
    side = int(1.1 * np.sqrt(2 * states / np.pi))
    kx, ky = np.meshgrid((np.arange(side) + 0.5) * dk,
                         (np.arange(-side, side) + 0.5) * dk)
    kx, ky = kx.ravel(), ky.ravel()
    levels = band(kx, ky)
    filled = np.argsort(levels)[:states]
    x, y = kx[filled], ky[filled]
    vx = (band(x + dk / 2, y) - band(x - dk / 2, y)) / dk
    return vx.mean(), levels[filled[-1]]


v_box, ef_box = box_average(band_from_matrix)
v_box_par, ef_box_par = box_average(parabola)
# Tolerances cover the discreteness of the box states.
assert abs(v_box / v_kane - 1) < 1e-3
assert abs(v_box_par / v_par - 1) < 1e-3
assert abs(ef_box / ef - 1) < 3e-3
assert abs(ef_box_par / gamma_f - 1) < 3e-3
assert 0.225 < 1 - v_box / v_box_par < 0.235

# Flux as an integral over energy.
flux = quad(lambda e: np.sqrt(2 * mass * e * (1 + alpha * e)), 0, ef)[0] / np.pi**2
assert abs(flux / n / v_kane - 1) < 1e-7

# Small-b expansion of the closed form against termwise integration.
s, u = sp.symbols("s u", positive=True)
bracket = sp.series(s * sp.sqrt(1 + s**2) - sp.asinh(s), s, 0, 9).removeO()
closed_series = sp.expand(sp.Rational(3, 2) * bracket / s**3)
terms = sum(sp.binomial(sp.Rational(-1, 2), j) * s**(2 * j) * u**(2 * j + 2)
            for j in range(3))
term_series = sp.expand(3 * sp.integrate(sp.expand(terms), (u, 0, 1)))
for power in (0, 2, 4):
    assert sp.simplify(closed_series.coeff(s, power)
                       - term_series.coeff(s, power)) == 0
assert term_series.coeff(s, 2) == sp.Rational(-3, 10)
assert term_series.coeff(s, 4) == sp.Rational(9, 56)

# Equal Fermi energy instead of equal density.
v_par_same_ef = 4 / (3 * np.pi) * np.sqrt(2 * ef / mass)
reduction_same_ef = 1 - v_kane / v_par_same_ef

# Finite temperature.
nodes, weights = np.polynomial.legendre.leggauss(400)


def thermal(mu, kt, m, a):
    etop = max(mu, 0) + 25 * kt
    kmax = np.sqrt(2 * m * etop * (1 + a * etop))
    k = kmax * (nodes + 1) / 2
    w = weights * kmax / 2
    f = 1 / (1 + np.exp((energy(k, m, a) - mu) / kt))
    dens = np.sum(w * k * f) / (2 * np.pi)
    current = np.sum(w * k * speed(k, m, a) * f) / np.pi**2
    return dens, current


def at_density(kt, m, a):
    mu = brentq(lambda x: thermal(x, kt, m, a)[0] / n - 1,
                -0.5 / HARTREE, 1.0 / HARTREE)
    dens, current = thermal(mu, kt, m, a)
    return mu, current / dens


temperature = 300.0
kt = temperature * KELVIN
assert abs(at_density(30 * KELVIN, mass, alpha)[1] / v_kane - 1) < 2e-3
dilute = thermal(-0.3 / HARTREE, kt, mass, 0.0)
assert abs(dilute[1] / dilute[0] / np.sqrt(2 * kt / (np.pi * mass)) - 1) < 1e-4
mu_hot, v_hot = at_density(kt, mass, alpha)
v_hot_par = at_density(kt, mass, 0.0)[1]

# Hard-wall well, with the given mass and alpha taken as bulk values.
well_nm = 8.0
g1 = (np.pi / (well_nm * NM))**2 / (2 * mass)
e1 = energy(np.sqrt(2 * mass * g1), mass, alpha)
e2 = energy(np.sqrt(2 * mass * 4 * g1), mass, alpha)
m1, a1 = mass * (1 + 2 * alpha * e1), alpha / (1 + 2 * alpha * e1)
m2, a2 = mass * (1 + 2 * alpha * e2), alpha / (1 + 2 * alpha * e2)
ratio_well = ratio(4 * a1 * kf**2 / (2 * m1))
v_well = 4 * kf / (3 * np.pi * m1) * ratio_well


def total_energy(k):
    return energy(np.sqrt(k**2 + 2 * mass * g1), mass, alpha)


step = kf * 1e-4
v_well_direct = 4 / (np.pi * kf**2) * quad(
    lambda k: k * (total_energy(k + step) - total_energy(k - step)) / (2 * step),
    0, kf)[0]
assert abs(v_well_direct / v_well - 1) < 1e-5
assert e1 + energy(kf, m1, a1) < e2

# Thermal filling of the second subband and of satellite valleys.
satellite_ev, satellite_mass, satellite_count = 0.5, 0.3, 4
mu_well = e1 + at_density(kt, m1, a1)[0]
share_second = thermal(mu_well - e2, kt, m2, a2)[0] / n
share_satellite = satellite_count * thermal(
    mu_well - satellite_ev / HARTREE, kt, satellite_mass, 0.0)[0] / n

# Tunnelling and reflection at a smooth barrier V0/cosh^2(x/d), parabolic mass.
barrier_ev, barrier_nm = 0.1, 5.0
v0, d = barrier_ev / HARTREE, barrier_nm * NM


def transmission(e):
    dx = d / 100
    x = np.arange(-10 * d, 10 * d, dx)
    pot = v0 / np.cosh(x / d)**2
    q = np.arccos(1 - mass * dx**2 * e)
    right = np.exp(1j * q)
    here = np.ones_like(right)
    for value in pot[::-1]:
        left = (2 - 2 * mass * dx**2 * (e - value)) * here - right
        right, here = here, left
    incident = (right - here * np.exp(-1j * q)) / (2j * np.sin(q))
    return 1 / np.abs(incident)**2


e_top = v0 + gamma_f
e_long = e_top * (nodes + 1) / 2
trans = transmission(e_long)
kd = np.sqrt(2 * mass * e_long) * d
sinh2 = np.sinh(np.pi * kd)**2
cosh2 = np.cosh(np.pi / 2 * np.sqrt(8 * mass * v0 * d**2 - 1))**2
assert np.max(np.abs(trans - sinh2 / (sinh2 + cosh2))) < 2e-3
quantum = np.sum(weights * e_top / 2 * trans * np.sqrt(e_top - e_long))
tunnel_change = quantum / (2 / 3 * gamma_f**1.5) - 1

# Backscattering: two-stream model, checked by stacking thin layers.
free_path_nm, critical_nm = 100.0, 10.0
back = critical_nm / (critical_nm + free_path_nm)
layers = 2000
r_layer = critical_nm / free_path_nm / layers
r_sum, t_sum = 0.0, 1.0
for _ in range(layers):
    t_sum = t_sum * (1 - r_layer) / (1 - r_sum * r_layer)
    r_sum = 1 - t_sum
assert abs(r_sum - back) < 1e-4
back_factor = (1 - back) / (1 + back)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


hbar_v = HARTREE * BOHR_M * 1e10
ma_per_um = const.e * density_cm * VEL_CM * 1e3 * 1e-4
show("mass", mass, "electron masses")
show("nonparabolicity", alpha_ev, "1/eV")
show("forward density", density_cm, "cm^-2")
show("two-band gap 1/alpha", 1 / alpha_ev, "eV")
show("Fermi wavenumber", kf * NM, "1/nm")
show("parabolic Fermi energy", gamma_f * HARTREE, "eV")
show("Kane Fermi energy", ef * HARTREE, "eV")
show("parameter b", b)
show("sqrt(1+b)", np.sqrt(1 + b))
show("asinh(sqrt(b))", np.arcsinh(np.sqrt(b)))
show("velocity ratio R", ratio(b))
show("parabolic injection velocity", v_par * VEL_CM, "cm/s")
show("Kane injection velocity", v_kane * VEL_CM, "cm/s")
show("parabolic hbar*v", v_par * hbar_v, "eV angstrom")
show("Kane hbar*v", v_kane * hbar_v, "eV angstrom")
show("reduction at equal density", 100 * reduction, "%", 3)
show("reduction from box states", 100 * (1 - v_box / v_box_par), "%", 3)
show("first-order reduction 3b/10", 30 * b, "%", 3)
show("reduction of Fermi-edge speed", 100 * (1 - 1 / np.sqrt(1 + b)), "%", 3)
show("reduction at equal Fermi energy", 100 * reduction_same_ef, "%", 3)
show("parabolic ballistic current", v_par * ma_per_um, "mA/um", 3)
show("Kane ballistic current", v_kane * ma_per_um, "mA/um", 3)
for trial in (1.1, 1.5):
    show(f"reduction for alpha {trial} per eV",
         100 * (1 - ratio(b * trial / alpha_ev)), "%", 3)
show("temperature of use", temperature, "K")
show("Kane chemical potential, hot", mu_hot * HARTREE, "eV")
show("parabolic velocity, hot", v_hot_par * VEL_CM, "cm/s")
show("Kane velocity, hot", v_hot * VEL_CM, "cm/s")
show("reduction, hot", 100 * (1 - v_hot / v_hot_par), "%", 3)
show("well width", well_nm, "nm")
show("first subband energy", e1 * HARTREE, "eV")
show("second subband energy", e2 * HARTREE, "eV")
show("subband-edge mass in well", m1, "electron masses")
show("subband alpha in well", a1 / HARTREE, "1/eV")
show("Kane velocity in well", v_well * VEL_CM, "cm/s")
show("well: reduction from bulk-mass parabola", 100 * (1 - v_well / v_par), "%", 3)
show("well: reduction from subband parabola", 100 * (1 - ratio_well), "%", 3)
show("second-subband density / n, hot", 100 * share_second, "%", 2)
show("satellite energy above bulk edge", satellite_ev, "eV")
show("satellite in-plane mass", satellite_mass, "electron masses")
show("number of satellite valleys", satellite_count)
show("satellite density / n, hot", 100 * share_satellite, "%", 2)
show("barrier height above source", barrier_ev, "eV")
show("barrier length d", barrier_nm, "nm")
show("current change, barrier waves", 100 * tunnel_change, "%", 2)
show("backscattering mean free path", free_path_nm, "nm")
show("critical length", critical_nm, "nm")
show("backscattered fraction", back, "", 3)
show("velocity factor, backscattering", back_factor, "", 3)
print("tests ok")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 89, in <module>
    assert abs(flux / n / v_kane - 1) < 1e-7
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The flux formula was right, but its numerical integral was not accurate enough for the test. In atomic units the integral is only about 1e-4, so the default absolute error limit of scipy's quad (about 1.5e-8) let it stop at a relative error far above the required 1e-7, helped by the square-root behaviour of the integrand at zero energy. The integral now uses the variable t with energy = E_F t², which makes the integrand smooth, and a purely relative error limit; the integral in the well test also gets a purely relative error limit, a looser one. No tested quantity, formula, tolerance or example parameter has changed.

Repair:

```diff
@@ -85,6 +85,13 @@
 assert 0.225 < 1 - v_box / v_box_par < 0.235
 
-# Flux as an integral over energy.
-flux = quad(lambda e: np.sqrt(2 * mass * e * (1 + alpha * e)), 0, ef)[0] / np.pi**2
+
+# Flux as an integral of k over energy; energy = ef*t^2 makes it smooth at zero.
+# The integral is small in atomic units, so only a relative error limit is set.
+def flux_integrand(t):
+    e = ef * t**2
+    return np.sqrt(2 * mass * e * (1 + alpha * e)) * 2 * ef * t
+
+
+flux = quad(flux_integrand, 0, 1, epsabs=0, epsrel=1e-10)[0] / np.pi**2
 assert abs(flux / n / v_kane - 1) < 1e-7
 
@@ -154,5 +161,5 @@
 v_well_direct = 4 / (np.pi * kf**2) * quad(
     lambda k: k * (total_energy(k + step) - total_energy(k - step)) / (2 * step),
-    0, kf)[0]
+    0, kf, epsabs=0, epsrel=1e-8)[0]
 assert abs(v_well_direct / v_well - 1) < 1e-5
 assert e1 + energy(kf, m1, a1) < e2
```

After the repair:

```
mass: 0.041 electron masses
nonparabolicity: 1.3 1/eV
forward density: 2e+12 cm^-2
two-band gap 1/alpha: 0.7692 eV
Fermi wavenumber: 0.5013 1/nm
parabolic Fermi energy: 0.2335 eV
Kane Fermi energy: 0.1877 eV
parameter b: 1.214
sqrt(1+b): 1.488
asinh(sqrt(b)): 0.9517
velocity ratio R: 0.7713
parabolic injection velocity: 6.008e+07 cm/s
Kane injection velocity: 4.634e+07 cm/s
parabolic hbar*v: 3.954 eV angstrom
Kane hbar*v: 3.05 eV angstrom
reduction at equal density: 22.9 %
reduction from box states: 22.9 %
first-order reduction 3b/10: 36.4 %
reduction of Fermi-edge speed: 32.8 %
reduction at equal Fermi energy: 14 %
parabolic ballistic current: 1.93 mA/um
Kane ballistic current: 1.48 mA/um
reduction for alpha 1.1 per eV: 20.5 %
reduction for alpha 1.5 per eV: 25.1 %
temperature of use: 300 K
Kane chemical potential, hot: 0.1858 eV
parabolic velocity, hot: 6.1e+07 cm/s
Kane velocity, hot: 4.697e+07 cm/s
reduction, hot: 23 %
well width: 8 nm
first subband energy: 0.1235 eV
second subband energy: 0.3828 eV
subband-edge mass in well: 0.05416 electron masses
subband alpha in well: 0.9841 1/eV
Kane velocity in well: 3.845e+07 cm/s
well: reduction from bulk-mass parabola: 36 %
well: reduction from subband parabola: 15.5 %
second-subband density / n, hot: 0.36 %
satellite energy above bulk edge: 0.5 eV
satellite in-plane mass: 0.3 electron masses
number of satellite valleys: 4
satellite density / n, hot: 0.055 %
barrier height above source: 0.1 eV
barrier length d: 5 nm
current change, barrier waves: 4.8 %
backscattering mean free path: 100 nm
critical length: 10 nm
backscattered fraction: 0.0909
velocity factor, backscattering: 0.833
tests ok
```
